Cycle fraction and cation fraction in pulsed growth of ternary films

**A film with equal numbers of cycles**

Suppose a film is grown by alternating two kinds of deposition cycle. Each A cycle leaves 2 A cations on every square nanometre, and each B cycle leaves 1 B cation. After one cycle of each kind there are 3 new cations per square nanometre, 2 of which are A. The next pair of cycles adds the same numbers, so the film has an A fraction of 2/3, although half of the cycles were A cycles.

The claim that the cation fraction equals the cycle fraction is therefore false in general. It assumes that every cycle leaves the same number of cations, whichever kind it is. But a cycle is an operation on the surface, and the number of cations it leaves has to be found for each kind.

**The counter-example in a real material**

Strontium titanate, SrTiO₃, has one Sr for each Ti. It can be grown from Sr–O cycles, each a pulse of a strontium precursor followed by an oxygen source, and Ti–O cycles made in the same way with a titanium precursor. Purges separate the pulses. The composition variable is

x = N_Sr/(N_Sr + N_Ti),

where N_Sr and N_Ti are numbers of cations per unit area of film. Oxygen is not counted, and the stoichiometric value is x = 0.5.

Take rough typical growth rates for the two binary oxides: g = 0.10 nm per cycle for SrO and 0.05 nm per cycle for TiO₂. To turn a thickness into a number of cations we need the cation density d. If ρ is the mass density, M the molar mass of oxide containing one mole of cations, and N_Avo the Avogadro constant, then

d = ρ N_Avo/M.

With ρ = 5.0 g/cm³ and M = 103.6 g/mol for SrO, d = 29.06 nm⁻³. With ρ = 3.8 g/cm³, a rough value for amorphous TiO₂, and M = 79.87 g/mol, d = 28.65 nm⁻³. The number of cations left per unit area by one cycle, called the yield q, is the thickness times this density:

q_Sr = 0.10 nm × 29.06 nm⁻³ = 2.906 nm⁻²

q_Ti = 0.05 nm × 28.65 nm⁻³ = 1.433 nm⁻².

Assume for the moment that these yields are unchanged when the cycles are mixed. One cycle of each kind then gives

x = 2.906/(2.906 + 1.433) = 0.670.

The film contains about 2.03 Sr atoms per Ti atom, far from the equal numbers that the 1:1 recipe seems to promise. With one Sr cycle and two Ti cycles, and with the yields kept unrounded in the calculation,

x = 2.906/(2.906 + 2 × 1.433) = 0.504,

which is close to stoichiometric although only one third of the cycles are Sr cycles.

Weighting the cycles by thickness would give 0.10/(0.10 + 2 × 0.05) = 0.500 for the 1:2 recipe. This is close to 0.504 because the two cation densities chosen here differ by less than 2%. For oxides with different cation densities, thickness is the wrong weight, since equal thicknesses then hold different numbers of cations.

**The general statement and its proof**

Let a supercycle contain n_A cycles of type A and n_B cycles of type B, and let it be repeated until each repetition adds the same numbers of cations. Let N_A and N_B be the net numbers of A and B cations that one supercycle adds per unit area. "Net" means that atoms removed by a later pulse are subtracted. For n_A and n_B both positive, define the mean yields within this supercycle by

q_A = N_A/n_A,  q_B = N_B/n_B.

The cation fraction is x = N_A/(N_A + N_B). Substituting N_A = n_A q_A and N_B = n_B q_B gives

x = n_A q_A/(n_A q_A + n_B q_B).  (1)

This is a count of atoms, so it does not depend on the growth mechanism. The physics lies in the yields, and in whether yields measured elsewhere may be inserted.

Compare x with the cycle fraction c = n_A/(n_A + n_B). Over a common denominator,

x − c = [n_A q_A (n_A + n_B) − n_A (n_A q_A + n_B q_B)] / [(n_A + n_B)(n_A q_A + n_B q_B)].

In the numerator, the two terms n_A² q_A cancel. What remains is n_A n_B q_A − n_A n_B q_B, so

x − c = n_A n_B (q_A − q_B) / [(n_A + n_B)(n_A q_A + n_B q_B)].  (2)

For positive yields every factor except q_A − q_B is positive. Hence x = c if and only if q_A = q_B, and the cation with the larger yield is over-represented relative to its share of the cycles. For the 1:1 film above, (2) gives (2.906 − 1.433)/(2 × 4.339) = 0.170, the difference between 0.670 and 0.500.

The relative error is largest when one cation is dilute. If n_A ≪ n_B and n_A q_A ≪ n_B q_B, then c ≈ n_A/n_B and x ≈ n_A q_A/(n_B q_B), so that

x/c ≈ q_A/q_B.

A dopant fraction read from the cycle count is then wrong by the whole ratio of the yields, even though the absolute error x − c is small.

**Why self-limiting cycles can have different yields**

In an ideal atomic-layer process, a pulse stops by itself when no accessible reactive site remains. This fixes the yield against a longer exposure, but it does not make the yields of two precursors equal. One reason is the space taken by the ligands, the groups still attached to an adsorbed cation until the oxygen source removes them.

A lattice model isolates this effect. Molecules try the sites of a square lattice in random order. An adsorbed molecule of the small kind blocks its own site and the four nearest neighbours; one of the large kind also blocks the four diagonal neighbours. The pulse ends when every site is occupied or blocked, and the oxygen step then makes all sites available again. On a lattice of 60 × 60 sites with periodic edges, the average over 20 simulated pulses was 0.364 cations per site for the small footprint and 0.186 for the large one. The last digit carries sampling noise of about 0.001: a lattice of 400 × 400 sites gives 0.364 and 0.187, which lowers the mixed-film fraction below from 0.494 to 0.493. Both pulses are saturated, yet one leaves nearly twice as many cations as the other.

A separate simulated film of 20 supercycles, each with one small-footprint and two large-footprint pulses, had a small-footprint cation fraction of 0.494. Equation (1), with the yields from the single-precursor runs, also gives 0.494, while the cycle fraction is 0.333. The yields can be carried over here because the model restores the same surface after every cycle. The footprints illustrate a mechanism and do not represent particular strontium and titanium precursors.

**Choosing the cycle ratio**

To find the recipe for a wanted x, multiply (1) by its denominator:

x n_A q_A + x n_B q_B = n_A q_A.

Moving the first term to the right gives x n_B q_B = (1 − x) n_A q_A, and therefore

n_B/n_A = (q_A/q_B)(1 − x)/x.  (3)

For x = 0.5 the last factor is 1, and the example needs 2.906/1.433 = 2.03 Ti cycles per Sr cycle. The nearest simple recipe is 1:2.

Equation (3) can also be read backwards. If a film grown with known n_A and n_B has a measured composition x, then q_A/q_B = (n_B/n_A) x/(1 − x). This is the ratio of the yields averaged over the whole mixed film, including any cycles lost at the start of growth, and it needs neither thicknesses nor densities.

An error in the yield ratio R = q_A/q_B passes into the composition. Dividing the numerator and denominator of (1) by q_B gives

x = n_A R/(n_A R + n_B),  1 − x = n_B/(n_A R + n_B).

At fixed cycle numbers, the quotient rule gives

dx/dR = [n_A(n_A R + n_B) − n_A R n_A]/(n_A R + n_B)² = n_A n_B/(n_A R + n_B)².

Multiplying by R produces the product of the two fractions just written:

R dx/dR = x(1 − x), or dx = x(1 − x) dR/R.  (4)

Near x = 0.5 the factor x(1 − x) is about 1/4, so a 10% relative error in R shifts x by about 0.025 to first order. Since q is proportional to both g and ρ, a 10% error in the assumed density of amorphous TiO₂ matters as much as a 10% error in its growth rate.

**When the yield depends on the surface**

An Sr cycle in a growing SrO film meets a surface left by other Sr cycles. In a 1:2 supercycle it meets a surface on which Ti has just been deposited. If the precursor reacts differently there, the yield from the binary film is the wrong number to put into (1).

The following model shows how this works. The surface has independent sites, each topped by A or by B. In one A cycle a site takes up one A cation with probability p_AA if it is topped by A, and p_AB if it is topped by B. In one B cycle the probabilities are p_BB on a B-topped site and p_BA on an A-topped site. A site that takes up a cation is then topped by that cation.

Let b be the fraction of B-topped sites just before the block of n_A A cycles. Each A cycle converts a fraction p_AB of the B-topped sites and leaves A-topped sites A-topped. After k A cycles the B-topped fraction is therefore b(1 − p_AB)ᵏ. The mean uptake per site in the next A cycle is

p_AA[1 − b(1 − p_AB)ᵏ] + p_AB b(1 − p_AB)ᵏ = p_AA + (p_AB − p_AA) b(1 − p_AB)ᵏ.

Sum this from k = 0 to n_A − 1. With r_A = (1 − p_AB)^n_A, the geometric series has the sum (1 − r_A)/p_AB, so the A uptake per site in the block is

U_A = n_A p_AA + (p_AB − p_AA) b(1 − r_A)/p_AB.  (5)

The A-topped fraction before the B block is a = 1 − b r_A. The same argument with A and B exchanged, and r_B = (1 − p_BA)^n_B, gives

U_B = n_B p_BB + (p_BA − p_BB) a(1 − r_B)/p_BA.  (6)

After the B block the A-topped fraction is a r_B. In repeating growth the B-topped fraction must then have returned to b:

b = 1 − a r_B = 1 − r_B + b r_A r_B,

and so

b = (1 − r_B)/(1 − r_A r_B).  (7)

Any initial deviation from this b is multiplied by r_A r_B in each supercycle. It dies out when that product is below 1.

For the example, let A be Sr and B be Ti, and choose 8 sites per nm². Dividing the binary yields by the site density gives p_AA = 0.3632 and p_BB = 0.1791. As an illustration, let Sr uptake on Ti-topped sites be reduced by a factor 0.8, and Ti uptake on Sr-topped sites be raised by a factor 1.3. Then p_AB = 0.2906 and p_BA = 0.2328. These factors are chosen, not measured.

For one Sr and two Ti cycles, r_A = 0.7094 and r_B = 0.7672² = 0.5886. Equation (7) gives b = 0.706, and hence a = 0.499. The uptakes per site are

U_A = 0.3632 − 0.0726 × 0.7064 = 0.312

U_B = 2 × 0.1791 + 0.0537 × 0.4989 × 0.4114/0.2328 = 0.406.

Multiplying by 8 nm⁻² and dividing by the number of cycles of each kind, the yields in this supercycle are 2.50 nm⁻² for Sr and 1.62 nm⁻² for Ti. The Sr fraction is

x = 0.3119/(0.3119 + 0.4055) = 0.435.

A random simulation of 20,000 such sites, counted over 300 supercycles after 30 had been discarded, also gave 0.435. The binary yields had predicted 0.504. Equation (1) has not failed: it gives 0.435 when the yields of the actual supercycle are used. What failed was the transfer of yields from one surface to another.

The yield ratio in this supercycle is 2.495/1.622 = 1.54, so (3) suggests about three Ti cycles for every two Sr cycles. Evaluating the model for every supercycle made of one block of one to four Sr cycles followed by one block of one to four Ti cycles confirms 2:3 as the closest to x = 0.5, with x = 0.508. Had the yields stayed at their 1:2 values, x would have been 0.506; the small difference arises because the new sequence changes the surfaces that the cycles meet. The order within the supercycle also enters: the same five cycles interleaved as Sr, Ti, Sr, Ti, Ti give x = 0.506, slightly closer to 0.5 than the block order.

Two limits show what the order of the cycles does. In long blocks, r_A and r_B tend to zero while a and b tend to 1. Equation (5) becomes n_A p_AA + (p_AB − p_AA)/p_AB, and (6) changes likewise. The surface effect is then a fixed amount per block, and its share falls as the block grows. With 20 Sr cycles followed by 40 Ti cycles, the same cycle ratio as 1:2, the model gives x = 0.487, much nearer to the binary prediction. At the binary growth rates, however, each block is about 2 nm thick, so this is a stack of two oxides unless later diffusion mixes it.

In the opposite limit, a single A cycle is placed between long B blocks. Then n_A = 1 and b tends to 1, and (5) reduces to U_A = p_AB. For a dilute cation added in isolated cycles, the relevant yield is the one on the foreign surface, which growth of the pure A oxide does not measure.

**Other corrections for a 20 nm film**

The remaining estimates return to the binary yields and the 1:2 recipe, for which x = 0.504, and change one thing at a time.

If the Sr pulse reaches only 90% of its saturated yield, q_Sr falls to 2.615 nm⁻² and x falls to 0.477. This is the shift that (4) leads one to expect from a 10% change in the yield ratio.

A delay at the start of growth matters through the number of cycles lost. Dense SrTiO₃ has a cubic cell of edge about 0.3905 nm containing one Sr and one Ti. Assigning half a cell volume to each cation, one supercycle adds

½(2.906 + 2 × 1.433) nm⁻² × (0.3905 nm)³ = 0.172 nm,

so a nominal 20 nm film needs 117 supercycles. If the first 10 of its 234 Ti cycles deposit nothing, the average becomes

x = 117 × 2.906/(117 × 2.906 + 224 × 1.433) = 0.514.

The missing Ti is concentrated near the substrate, so the composition there is much further from 0.5 than this average suggests. An amorphous as-grown film is less dense than the crystal and would be thicker for the same number of cations.

**Comparison with real growth**

The growth rates used here are of the right order for atomic layer deposition of these oxides at a few hundred degrees Celsius, but they vary considerably with precursor, oxygen source and temperature. The 1:2 recipe therefore belongs to the chosen yields and is not a general prescription for SrTiO₃. One assumption that has to be checked in a real reactor is that binary yields survive mixing. In the illustrative model its failure moved x by about 0.07, more than any of the other corrections estimated above; with other factors the shift could be smaller, larger or of opposite sign. The Sr yield also assumes that the binary Sr–O film is dense SrO. Such films often form the carbonate or hydroxide instead. For SrCO₃, with a density near 3.7 g/cm³, d is only about 15 nm⁻³, so the same 0.10 nm per cycle would mean about half the Sr yield, a recipe near 1:1, and x near 0.35 for the 1:2 recipe. If a precursor decomposes at the growth temperature, its pulse is no longer self-limiting and its yield also depends on exposure time. Equation (1) still counts the cations correctly, but the yields must then be measured under the same pulse times, temperature and cycle sequence as the film to be grown.
